Negative eigenvalues in many-body dispersion: fractional ions and eigenvalue remapping, part 2

In Rydberg atomic units (Ry, bohr), many-body dispersion (MBD) couples atomic oscillators of polarizability α_i and frequency ω_i. With neutral-atom references it can become unstable for NaCl. Here (n along R)

α_i(iu) = α_i/(1 + u²/ω_i²),
T_ij = f_ij T⁰_ij, T_ii = 0, T⁰ = (1 − 3nn)/R³,
f_ij = 1/(1 + exp[−6(R_ij/(β(R_i + R_j)) − 1)]),
R_i = R₀(α_i/α_i,neutral)^(1/3), β = 0.83, R₀ = 3.7 bohr,
X_ij(u) = α_i(iu)^(1/2) T_ij α_j(iu)^(1/2) (eigenvalues x_n, lowest x_min),
C_ij = ω_i² δ_ij 1 + ω_i√α_i T_ij √α_j ω_j (eigenvalues λ_n).

Each x_n(0) < −1 gives one λ_n = −κ² < 0. Since X(u) = S X(0) S with S_i ≤ 1, x_min(u) rises to zero. The energy is

E = ½ Σ_n √λ_n − (3/2) Σ_i ω_i. (1)

E = (1/2π) ∫₀^∞ Σ_n ln(1 + x_n(u)) du. (3)

(real-part recipe: ln|1 + x|), with pairwise part E₂ = −Σ_{i<j} f_ij² C6_ij/R_ij⁶.

Rock salt with nearest-neighbour distance d = 5.3 bohr has Ω = 2d³ per formula unit and 3Ω/4π = 71.08 bohr³. In a prism of half-width W and half-length L its uniform mode has

x = −(4π/3)(1 − 3N)(α₊ + α₋)/Ω. (6)

(N → 0 in a needle); instability follows if

α₊ + α₋ > 3Ω/4π (7)

Hirshfeld scaling sets α = vα_free from free neutral-atom densities ρ_A and their sum ρ_pro:

v_A = ∫ r_A³ ρ_A (ρ/ρ_pro) d³r / ∫ r_A³ ρ_A d³r. (8)

It fails for Na at the shell closure, and the 3s shell (0.94 of the r³ weight) claims anion density. The Hartree–Fock molecule (R = 4.5 bohr) gets charge 0.623 e, v(Na) = 0.365 and total α 86.44 bohr³; finite field gives 26.70.

Reference α, ω, ⟨r³⟩:
Na: 191.6, 0.1444, 125.7
Na⁺: 0.864, 4.685, 7.87
Cl: 14.20, 1.174, 65.18
Cl⁻: 27.38, 0.858, 110.5

Their response is α(iu) = Σ_n F_n/(Ω_n² + u²), with C6 = (3/2)Σ_mn F_mF_n/[Ω_mΩ_n(Ω_m+Ω_n)].

Clusters and crystal are modelled by ρ = (1−q)ρ_pro + qρ_ion, with ρ_ion from Na⁺ and Cl⁻ and q = 0.963 e. Equation (8) is linear in ρ, so

v(q) = 1 − q + q v(1).

v(1) was integrated on a one-centre grid (28 Gauss–Legendre radii to 18 bohr, 288 directions), with neighbours to 27 bohr for the crystal. In the monomer this model gives v(Na) = 0.497 and v(Cl) = 1.247, so v(Na) is 36 % above the Hartree–Fock value 0.365. Part of the reason is that free Cl⁻ is more diffuse than the anion next to a cation; the rest of the difference is not resolved here.

In the crystal v(Na; q = 1) = 0.926, so v(Na) = 0.037 + 0.963·0.926 = 0.929; v(Cl) = 0.977. A finer grid with a larger cut-off lowers v(Na) by about 0.003 and moves the x below from −2.70 to −2.69, which does not affect the conclusions. The sum of polarizabilities is 191.93 bohr³, and x = −191.93/71.08 = −2.70 (−2.69 with integer ions). A direct sum of the damped tensor over a prism with W = 10.5d and L = 200.5d, for which N = 0.00174, gives −2.686 for β = 0.83 and −2.686 for β = 1.2, and (6) gives −2.7001(1 − 3·0.00174) = −2.686.

For neutral rectangular blocks cut from the lattice, diagonalization of X(0) and C gives the range of v(Na), x_min(0) and the number of negative λ:

2×2×2: v = 0.657, x_min = −0.79, none
3×3×2: v = 0.622 to 0.806, x_min = −1.28, three
4×4×2: v = 0.622 to 0.810, x_min = −1.52, eight
4×4×4: v = 0.605 to 0.917, x_min = −1.78, twenty-six

The largest v climbs toward the crystal value as sites become enclosed, and the number of coupled neighbours grows with it. The smallest v does not climb; it drops slightly from 0.657 to 0.605. A conjecture is that at an exposed site more distant neutral Na atoms add 3s tails to ρ_pro that ρ_ion lacks.

The size at which the threshold is crossed depends on the inputs. X is linear in a common scale of all α at fixed damping, so the 3×3×2 block stays unstable until the scale falls to 1/|x_min| = 0.781; the corresponding factors are 0.56 for 4×4×4 and 0.37 for the uniform crystal mode. Correcting α(Na) to roughly 160 bohr³ is a factor near 0.83. If the monomer error in v carried over unchanged, it would be a further 0.365/0.497 = 0.73, together about 0.61. On that crude estimate, which applies the sodium factor to all atoms and ignores the change of f with the radii, the 18-atom block would become stable, the 64-atom block would be marginally unstable and the crystal clearly so. Applying both factors to Na alone and rescaling its radius gives x_min = −0.88 for the 18-atom block and −1.19, with eight negative λ, for the 64-atom block: the same verdicts, with stronger coupling than the crude estimate suggests. The 18-atom block is an unstable cluster within this model and is not a prediction for real Na₉Cl₉.

Fractional ions

The fractionally ionic (FI) scheme changes the reference. An atom with a non-integer mean electron number is described by an ensemble of integer-number ground states with weights w_M ≥ 0, Σw_M = 1, Σw_M M fixed, and energy Σw_M E_M. If E_M is convex in M, any weight outside the two adjacent integers can be moved inward at fixed mean without raising the energy, so the minimum can always be reached with those two alone. With q the fraction of ion,

E_q(F) = (1−q) E_neutral(F) + q E_ion(F).

The weights are fixed by the electron number and do not depend on the field, in the perturbative sense in which α is defined. Applying −∂²/∂F² gives a static polarizability linear in q. The dipole operator conserves electron number, so the sum over states for the dynamic response separates in the same way:

α_q(iu) = (1−q) α_neutral(iu) + q α_ion(iu). (9)

In practice the lists (F_n, Ω_n) of the two species are joined with weights 1−q and q, C6 follows from the double sum, and ω = 4C6/(3α²). That an atom in a compound behaves as such an ensemble, up to a volume factor, is the assumption of the scheme and not a theorem.

The charge comes from iterative Hirshfeld partitioning. Reference densities (1−q)ρ_neutral + qρ_ion define the weights, the weights give a new q, and the cycle is repeated to a fixed point. The volume ratio is then (8) with the fractional ion as reference in numerator and denominator. For the Hartree–Fock molecule the fixed point is q = 0.963 e with v(Na) = 0.828 and v(Cl) = 0.894. The references are

α(Na) = 0.037·191.64 + 0.963·0.864 = 7.09 + 0.83 = 7.92 bohr³, ω = 0.223 Ry,
α(Cl) = 0.037·14.20 + 0.963·27.38 = 26.89 bohr³, ω = 0.864 Ry.

Scaling by v gives 6.56 + 24.03 = 30.59 bohr³, 15 % above the finite-field 26.70. Part of this closeness is due to the basis, which is too compact for a free anion. Adding diffuse shells on Cl (one s, one p and two d, with exponents 0.02, 0.015, 0.045 and 0.02) raises α(Cl⁻) from 27.38 to 31.6 bohr³ but the molecular value only to 27.0. Repeating the partition with these references leaves q at 0.963 e and gives a scaled sum of 34.5 bohr³, 28 % too large, still far closer than the 86.44 bohr³ of the neutral references. Both earlier failures are addressed: the shell closure is built into the end point α_ion, and the share of the r³ weight carried by the diffuse 3s shell, which is what claims anion density, falls from 0.94 to 0.037·117.80/(7.87 + 0.037·117.80) = 0.36. The residual 0.037 of a 3s electron still supplies nine tenths of α(Na), and dα(Na)/dq = 0.864 − 191.64 = −190.8 bohr³ per electron, so an error of 0.01 e in q moves α(Na) by 1.9 bohr³.

For the model density of the clusters the iterative partition has q = 0.963 and v = 1 as a fixed point by construction, because the reference promolecule equals ρ. The crystal then has x = −(7.92 + 26.89)/71.08 = −0.49 for the uniform mode, or −0.55 with the better converged ion values 0.945 and 31.6 bohr³. With v = 1 these free-ion references still overstate the real crystal. The Clausius–Mossotti relation ε = (1 + 2|x|)/(1 − |x|) turns −0.49 into ε = 3.9, whereas the measured optical dielectric constant of NaCl is about 2.3, corresponding to x near −0.3. The blocks, in the order above, have x_min = −0.22, −0.28, −0.32 and −0.34, with no negative λ.

The cure is conditional. With v = 1 the sum α₊ + α₋ falls linearly from 205.85 at q = 0 to 28.25 bohr³ at q = 1, and (7) is met below

q* = (205.85 − 71.08)/(205.85 − 28.25) = 0.76 e.

With the better converged ion polarizabilities q* becomes 0.78 e. Since (7) is only sufficient, q > q* is necessary for a stable crystal in this model and does not guarantee it. Had (9) been used with the plain Hirshfeld charge 0.623, the sum would be 205.85 − 0.623·177.60 = 95 bohr³, above the limit. In the 3×3×2 block x_min is −1.55 at q = 0, and root bracketing of x_min(q) = −1 between 0 and 0.963 finds q = 0.49 e. Where the alkali atoms remain nearly neutral and closely packed, FI leaves α large and the harmonic dipole model can fail regardless. A second device is needed there.

Eigenvalue remapping

The remapping acts on (3), eigenvalue by eigenvalue at each frequency:

x̃ = x for x ≥ 0, x̃ = −[erf(z)]^(1/4) for x < 0, z = √π x⁴/2,
Ẽ = (1/2π) ∫₀^∞ Σ_n [ln(1 + x̃_n) − x̃_n] du. (10)

Since erf rises monotonically from 0 toward 1, x̃ is monotone in x and x̃ > −1 for every finite x. The integrand is real and finite at every u. At large u each x falls as u⁻², the bracket behaves as −x²/2 ∝ u⁻⁴, and the integral converges. It has no threshold at x = −1.

For small |x|, erf z = (2/√π)(z − z³/3 + …) gives x⁴ − (2/√π)(π^(3/2)/8)x¹²/3 = x⁴(1 − πx⁸/12 + …). The factor √π/2 in z is what makes the leading coefficient one. The fourth root gives

x̃ = x(1 − πx⁸/48 + …), δ = x̃ − x = π|x|⁹/48 + ….

At x = −0.5, δ = π/(48·512) = 1.28·10⁻⁴ and x̃ = −0.499872. At x = −1, x̃ = −0.942745 and ln(1 + x̃) = −2.86.

The term −x̃ needs a reason. In the exact expression one may subtract Σx_n freely, because it is zero. After remapping only the negative eigenvalues have moved, Σx̃_n is positive, and the two ways of writing the energy differ. With g(x) = ln(1+x) − x and g′ = 1/(1+x) − 1 = −x/(1+x), the shift per negative mode is, to leading order,

g′δ = πx¹⁰/[48(1+x)] with the subtraction,
δ/(1+x) = π|x|⁹/[48(1+x)] without it.

The subtraction removes a spurious term linear in the remapped coupling and gains one power of |x|. The sign holds beyond leading order for stable systems: erf z ≤ 2z/√π implies x ≤ x̃ < 0, and g′ > 0 on (−1, 0), so Ẽ ≥ E.

Deep in the unstable region erfc z = 1 − erf z is small, and 1 + x̃ = 1 − (1 − erfc z)^(1/4) ≈ erfc(z)/4. Integration by parts of ∫_z^∞ e^(−t²)dt = ∫ (−1/2t) d(e^(−t²)) gives erfc z = e^(−z²)[1 − 1/(2z²) + …]/(√π z), so

ln(1 + x̃) ≈ −z² − ln(4√π z), z² = πx⁸/4.

At x = −2, z = 8√π, z² = 64π = 201.062 and ln(32π) = 4.610, in total −205.672; the correction −1/(2z²) = −0.0025 accounts for the full value −205.675. Already at x = −1.3, ln(1 + x̃) = −9.36, so the bracket in (10) is −8.36, against ln 0.3 + 1.3 = +0.10 for the real-part recipe. For equal frequencies x(u) = x(0)/(1 + u²/ω²), so a deep mode contributes an amount proportional to −ωx(0)⁸. The remapped energy is finite, but it grows steeply with the very error that caused the instability. Remapping is a regularization. It contains no information on anharmonicity, charge transfer or metallic screening, which limit the response of a real system.

The 3×3×2 block

The block holds nine NaCl units. Frequency integrals use 60 Gauss–Legendre points t mapped by u = 0.3(1+t)/(1−t) Ry. Energies are per formula unit. Extra digits are kept to show differences and are not a measure of accuracy.

With neutral Hirshfeld parameters λ_min = −0.006574 Ry², so κ = 0.0811 Ry. A bound locates this number. Write S_i(u) = (1 + u²/ω_i²)^(−1/2) = s·S′_i with s the value for the softest oscillator, Na, and S′_i ≥ 1. The monotonicity argument read backward gives x_min(u) ≤ s²x_min(0), so x_min is at or below −1 up to u² = ω_Na²(|x_min(0)| − 1), and κ² ≥ 0.1444²·0.2811 = 0.00586 Ry². The computed 0.00657 lies above this lower bound and near it. The three unstable modes give an imaginary part ½Σκ/9 = 0.0115 Ry. The real candidates are

pairwise E₂ = −0.0337 Ry,
stable modes only = −0.0389 Ry,
remapped = −0.0472 Ry = −0.64 eV.

They spread over 40 % of the pairwise value. The first is a truncation of a series that diverges for |x| > 1, the second drops modes, and the third depends on the choice of mapping function.

With FI parameters λ_min = +0.0443 Ry², and √λ_min = 0.211 Ry lies a little below the uncoupled Na frequency 0.223 Ry. Equations (1) and (3) both give −0.005603 Ry = −0.076 eV. The pairwise value is −0.005747 Ry, so terms beyond second order reduce the binding by 2.5 % of it. The function ln(1+x) − x + x²/2 has derivative x²/(1+x) ≥ 0 and vanishes at zero, so it has the sign of x; a positive total means that the positive eigenvalues outweigh the negative ones here, whereas in the neutral scheme the negative side is the source of trouble. Remapping shifts the energy by +1.46·10⁻⁹ Ry, equal at this precision to the tenth-order expression integrated over the spectrum, which is 2.6·10⁻⁷ of the energy. Without the −x̃ term the shift is 6.14·10⁻⁹ Ry, again equal to the ninth-order expression.

The remapped neutral-reference energy is 0.047191/0.005603 = 8.4 times the FI energy. The pairwise ratio is already 0.033698/0.005747 = 5.9. Most of the excess comes from the parameters and is present at second order, where (10) changes nothing.

The screening step

MBD@rsSCS first screens the polarizabilities with the short-range remainder of the coupling between Gaussian-smeared dipoles. The potential is φ = erf(ζ)/R, with ζ = R/σ_ij, σ_ij² = σ_i² + σ_j², and σ_i = [√(2/π) α_i/3]^(1/3) by definition of the method. Let θ = 2ζe^(−ζ²)/√π and h = erf ζ − θ. Then φ′ = θ/R² − erf ζ/R² = −h/R². Since dh/dζ = 4ζ²e^(−ζ²)/√π = 2ζθ, dh/dR = 2ζ²θ/R and φ″ = 2h/R³ − 2ζ²θ/R³. From −∇∇φ = −φ″nn − (φ′/R)(1 − nn),

T_GG = [h(1 − 3nn) + 2ζ²θ nn]/R³.

The screened static values are α_scs,i = (1/3) tr Σ_j B_ij with B = [α⁻¹ + (1−f)T_GG]⁻¹, and the radii are rescaled by (α_scs/α)^(1/3). T_GG has the positive trace 2ζ²θ/R³. Expanding B = α − αTα + …, the traceless part drops out at first order and

α_scs,i ≈ α_i[1 − Σ_j (1−f_ij)(2ζ²θ/3R³)_ij α_j].

At this order screening lowers every α, and the fractional loss of atom i is set by its neighbours' polarizabilities. An anion surrounded by inflated cations loses most.

Restricting the Rayleigh quotient to vectors on the Na sites shows that the lowest eigenvalue of the Na–Na block of X(0) is an upper bound on x_min, provided all screened α are positive so that X is real. With neutral references this gives x_min ≤ −0.66 for 2×2×2, which decides nothing, x_min ≤ −1.11 for 3×3×2 and x_min ≤ −1.31 for 4×4×2. Screening does not restore stability in these two blocks, although the bound for the smaller one is close to the threshold and subject to the input errors discussed above. The smallest screened α falls through 8.95, 1.93 and 1.91 bohr³ and reaches −1.44 bohr³ in the 4×4×4 block. There the block of Na sites with positive screened α has −1.49, but √α is imaginary for at least one atom, the oscillator Hamiltonian is undefined, and the method fails before any eigenvalue of C is reached. Four screened α are negative in this block, and the lowest belongs to an interior Cl, as the first-order formula suggests. These small screened values are differences of large terms; a finer quadrature for v changes 1.93 to 1.95 and −1.44 to −1.40 bohr³. Remapping as written in (10) presumes real x_n and does not address this failure. With FI references all screened α stay positive and x_min moves by less than 0.002, for instance from −0.3361 to −0.3344 in the largest block.
